# Finite mean free path without diffusion in the periodic Lorentz gas: a program that tests the result

```python
"""Periodic Lorentz gas with open corridors: finite mean free path, no diffusion.

Result under test: for discs of radius R on a square lattice of period a,
with a/(2 sqrt 2) < R < a/2, the mean-square displacement M(t) of a particle
of speed v grows as 2 K v t ln t, where
    K = 2 a w^2 / (pi A),  w = a - 2R (corridor width),  A = a^2 - pi R^2,
although the mean free path A/(2R) is finite.
F(s): probability of no collision within s from a uniform start.
P(s): probability that a flight between two collisions exceeds s.
Reduced units a = v = 1 are used until the device example.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid

rng = np.random.default_rng(20240611)
R = 0.36
R_CENTRE = 0.20


def tail_constant(radius):
    return 2 * (1 - 2 * radius)**2 / (np.pi * (1 - np.pi * radius**2))


def surviving_rays(x, y, angle, length, radius):
    """Indices of nearly horizontal rays that meet no disc within length."""
    cosine, sine = np.cos(angle), np.sin(angle)
    alive = np.arange(x.size)
    for column in range(int(length) + 3):
        for row in (0, 1):
            ax, ay = column - x[alive], row - y[alive]
            c, s = cosine[alive], sine[alive]
            along, impact = ax * c + ay * s, ax * s - ay * c
            entry = along - np.sqrt(np.maximum(radius**2 - impact**2, 0))
            hit = (np.abs(impact) < radius) & (entry > 1e-12) & (entry < length)
            alive = alive[~hit]
    return alive


def uniform_points(n, discs):
    """Uniform points of the unit cell outside all discs."""
    x, y = rng.random(4 * n), rng.random(4 * n)
    free = np.ones(x.size, bool)
    for cx, cy, r in discs:
        free &= (x - cx)**2 + (y - cy)**2 > r**2
    assert free.sum() >= n
    return x[free][:n].copy(), y[free][:n].copy()


def corner_discs(radius):
    return [(i, j, radius) for i in (0, 1) for j in (0, 1)]


def uniform_start_tail(length, radius, n=300000):
    """F(length); only angles near the four axis directions can contribute."""
    half_window = 0.5 / length
    x, y = uniform_points(n, corner_discs(radius))
    angle = rng.uniform(-half_window, half_window, n)
    fraction = surviving_rays(x, y, angle, length, radius).size / n
    return 4 * 2 * half_window / (2 * np.pi) * fraction


def collision_tail(length, radius, n=400000):
    """P(length), sampled on the disc surface with the outgoing-flux weight."""
    half_window = 0.5 / length
    arc = 1.2 * np.sqrt(2 * half_window / radius)
    beta = rng.uniform(-arc, arc, n)
    angle = rng.uniform(-half_window, half_window, n)
    alive = surviving_rays(radius * np.sin(beta), radius * np.cos(beta),
                           angle, length, radius)
    weight = np.maximum(np.sin(beta + angle), 0)
    # four axis directions, and departure from the top or bottom of a disc
    return 8 * (2 * arc / (2 * np.pi)) * half_window * weight[alive].sum() / n


def grazing_deflection(slope_angle, radius, n=20000):
    """Mean exit angle to the corridor and mean inverse deflection angle
    after the first hit on the upper disc row."""
    x0, y0 = rng.random(n), 0.5
    columns = np.arange(int(0.3 / slope_angle) + 5)
    c, s = np.cos(slope_angle), np.sin(slope_angle)
    impact = (columns[None, :] - x0[:, None]) * s - (1 - y0) * c
    struck = np.abs(impact) < radius
    assert struck.any(axis=1).all()
    first = struck.argmax(axis=1)
    b = impact[np.arange(n), first]
    along = (first - x0) * c + (1 - y0) * s
    entry = along - np.sqrt(radius**2 - b**2)
    nx = (x0 + entry * c - first) / radius
    ny = (y0 + entry * s - 1) / radius
    dot = c * nx + s * ny
    out_x, out_y = c - 2 * dot * nx, s - 2 * dot * ny
    deflection = np.abs(np.arctan2(c * out_y - s * out_x, c * out_x + s * out_y))
    return np.mean(np.abs(np.arctan2(out_y, out_x))), np.mean(1 / deflection)


def simulate(discs, duration, n, lifetime=None):
    """Event-driven motion: positions at times 0, 1, ..., duration (rows are
    times), mean free path between discs, and longest flight between discs.

    With a lifetime, the direction is also randomized at Poisson events.
    """
    centre_x, centre_y, radii = np.array(discs, float).T
    x, y = uniform_points(n, discs)
    phi = rng.uniform(0, 2 * np.pi, n)
    vx, vy = np.cos(phi), np.sin(phi)
    ux, uy, clock, last_hit = (np.zeros(n) for _ in range(4))
    path_x, path_y = np.zeros((duration + 1, n)), np.zeros((duration + 1, n))
    targets = np.append(np.arange(duration + 1.0), np.inf)
    index = np.ones(n, int)
    target = targets[index]
    hits, longest, surface_error = 0, 0.0, 0.0
    if lifetime is not None:
        next_event = rng.exponential(lifetime, n)
    while index.min() <= duration:
        tx = ((vx > 0) - x) / vx
        ty = ((vy > 0) - y) / vy
        step = np.minimum(tx, ty)
        event = np.full(n, -1)
        for k, (cx, cy, r) in enumerate(discs):
            ax, ay = cx - x, cy - y
            impact = ax * vy - ay * vx
            # a missed disc gives the square root of a negative number: nan
            entry = ax * vx + ay * vy - np.sqrt(r * r - impact * impact)
            ok = (entry > 1e-12) & (entry < step)
            np.copyto(step, entry, where=ok)
            event[ok] = k
        if lifetime is not None:
            wait = next_event - clock
            randomize = wait < step
            np.copyto(step, wait, where=randomize)
            event[randomize] = -2
        end = clock + step
        passed = np.nonzero(end >= target)[0]
        while passed.size:
            dt = target[passed] - clock[passed]
            row = index[passed]
            path_x[row, passed] = ux[passed] + vx[passed] * dt
            path_y[row, passed] = uy[passed] + vy[passed] * dt
            index[passed] = row + 1
            target[passed] = targets[row + 1]
            passed = passed[end[passed] >= target[passed]]
        dx, dy = vx * step, vy * step
        x += dx
        y += dy
        ux += dx
        uy += dy
        clock = end
        m = np.nonzero(event >= 0)[0]
        if m.size:
            k = event[m]
            nx, ny = x[m] - centre_x[k], y[m] - centre_y[k]
            distance = np.sqrt(nx * nx + ny * ny)
            surface_error = max(surface_error, np.abs(distance - radii[k]).max())
            # a unit normal keeps rounding errors from feeding on themselves
            nx /= distance
            ny /= distance
            dot = 2 * (vx[m] * nx + vy[m] * ny)
            vx[m] -= dot * nx
            vy[m] -= dot * ny
            hits += m.size
            longest = max(longest, (clock[m] - last_hit[m]).max())
            last_hit[m] = clock[m]
        m = np.nonzero(event == -1)[0]
        through_x = tx[m] < ty[m]
        i, j = m[through_x], m[~through_x]
        x[i] = np.where(vx[i] > 0, 0.0, 1.0)
        y[j] = np.where(vy[j] > 0, 0.0, 1.0)
        if lifetime is not None:
            m = np.nonzero(event == -2)[0]
            phi = rng.uniform(0, 2 * np.pi, m.size)
            vx[m], vy[m] = np.cos(phi), np.sin(phi)
            next_event[m] = clock[m] + rng.exponential(lifetime, m.size)
    assert np.abs(vx * vx + vy * vy - 1).max() < 1e-9
    assert surface_error < 1e-6            # grazing hits magnify rounding
    return path_x, path_y, clock.sum() / hits, longest


def mean_square(path_x, path_y, lags, groups=1):
    """M at integer lags, averaged over time origins; one row per group."""
    rows = []
    for lag in lags:
        stride = max(2, lag // 10)
        dx = path_x[lag::stride] - path_x[:-lag:stride]
        dy = path_y[lag::stride] - path_y[:-lag:stride]
        per_particle = np.mean(dx * dx + dy * dy, axis=0)
        rows.append(per_particle.reshape(groups, -1).mean(axis=1))
    return np.array(rows).T


def damped_diffusion(lags, msd, lifetime):
    """Approximate D from the impurity-free M(t), damped by exp(-t/lifetime).

    For impurity events that randomize the direction, with lifetime >> a/v.
    The damping is not exact: an event leaves the position unchanged, and the
    position near a disc biases the later motion.
    """
    t = np.linspace(0, lags[-1], 20001)
    ratio = np.interp(t, np.append(0, lags), np.append(0, msd / lags))
    return trapezoid(t * ratio * np.exp(-t / lifetime), t) / (4 * lifetime**2)


# ---- geometry and flight-length tails ----
K = tail_constant(R)
area = 1 - np.pi * R**2
mfp = area / (2 * R)
print(f"disc radius R/a = {R:.2f}, corridor width w/a = {1 - 2 * R:.2f}")
print(f"tail constant K/a = {K:.5f}")
for length in (25, 50, 100):
    tail = uniform_start_tail(length, R)
    print(f"s/a = {length}: s F(s)/a = {length * tail:.5f}")
assert abs(100 * tail / K - 1) < 0.04      # finite-length terms are O(a/s)
K_other = tail_constant(0.42)
tail_other = 100 * uniform_start_tail(100, 0.42)
assert abs(tail_other / K_other - 1) < 0.04
print(f"R/a = 0.42: K/a = {K_other:.5f}, traced s F(s)/a = {tail_other:.5f}")
between = 100**2 * collision_tail(100, R)
assert abs(between / (K * mfp) - 1) < 0.07  # O(a/s) terms count twice here
print(f"s^2 P(s)/a^2 at s/a = 100: {between:.5f}, K*mfp/a^2 = {K * mfp:.5f}")

psi = 1e-3
exit_angle, inverse = grazing_deflection(psi, R)
exit_law, inverse_law = 4 / 3 * np.sqrt(2 * psi / R), np.sqrt(R / (2 * psi))
assert abs(exit_angle / exit_law - 1) < 0.05
assert abs(inverse / inverse_law - 1) < 0.05
print(f"slope {psi:.3f} rad: mean exit angle {exit_angle:.4f} rad, "
      f"law {exit_law:.4f} rad")
print(f"mean inverse deflection {inverse:.2f} rad^-1, law {inverse_law:.2f} rad^-1")

# ---- trajectories with open and with closed corridors ----
np.seterr(invalid="ignore")                # nan marks a missed disc
lags = np.unique(np.rint(np.geomspace(1, 250, 30)).astype(int))
late = (lags >= 15) & (lags <= 150)
persistence = 8 / 3 * np.sqrt((1 - 2 * R) * R / 2)
plain_log = np.log(lags)
corrected_log = plain_log - 4 * persistence / np.sqrt(lags)


def growth(msd, variable):
    """Slope of M/t; the sampling error of M/t rises in proportion to t."""
    return np.polyfit(variable[late], (msd / lags)[late], 1, w=1 / lags[late])[0]


groups, free_paths, flights = [], [], []
for _ in range(4):
    px, py, path_mean, flight = simulate(corner_discs(R), 300, 4000)
    groups.append(mean_square(px, py, lags, 2))
    free_paths.append(path_mean)
    flights.append(flight)
groups = np.vstack(groups)
msd_open = groups.mean(axis=0)
mfp_open, longest_open = np.mean(free_paths), max(flights)
plain = np.array([growth(g, plain_log) for g in groups])
corrected = np.array([growth(g, corrected_log) for g in groups])


def standard_error(values):
    return values.std(ddof=1) / np.sqrt(len(values))


closed = corner_discs(R) + [(0.5, 0.5, R_CENTRE)]
px, py, mfp_closed, longest_closed = simulate(closed, 300, 4000)
msd_closed = mean_square(px, py, lags)[0]
slope_closed = growth(msd_closed, plain_log)
mfp_closed_law = (area - np.pi * R_CENTRE**2) / (2 * (R + R_CENTRE))

print(f"open: mean free path/a = {mfp_open:.4f}, formula {mfp:.4f}")
print(f"closed (centre disc radius/a = {R_CENTRE:.2f}): mean free path/a = "
      f"{mfp_closed:.4f}, formula {mfp_closed_law:.4f}")
print(f"longest flight/a: open {longest_open:.0f}, closed {longest_closed:.2f}")
for wanted in (1, 5, 15, 50, 150):
    i = np.argmin(np.abs(np.log(lags / wanted)))
    print(f"v t/a = {lags[i]}: M/(a v t) open "
          f"{msd_open[i] / lags[i]:.3f}, closed {msd_closed[i] / lags[i]:.3f}")
print(f"law: slope 2K/a = {2 * K:.3f} per unit ln t")
print(f"open, plain slope: {plain.mean():.3f} +- {standard_error(plain):.3f}")
print(f"open, slope with t^(-1/2) correction: {corrected.mean():.3f} "
      f"+- {standard_error(corrected):.3f}")
print(f"closed, plain slope: {slope_closed:.4f}")
assert abs(mfp_open / mfp - 1) < 0.01
assert abs(mfp_closed / mfp_closed_law - 1) < 0.01
assert longest_open > 100 and longest_closed < 4
# sampling noise of rare long flights and higher slow terms set 25 percent
assert abs(corrected.mean() / (2 * K) - 1) < 0.25
assert plain.mean() > 1.5 * K              # excludes the half-size value K
assert abs(slope_closed) < 0.25 * 2 * K


# ---- Gaussian centre of independent flights, P(|X| > x) = 1/x^2 for x > 1 ----
def characteristic(k):
    return mp.cos(k) - k * mp.sin(k) + k**2 * mp.ci(k)


direct = quad(lambda z: 2 / z**3, 1, np.inf, weight="cos", wvar=1.0)[0]
assert abs(direct - float(characteristic(mp.mpf(1)))) < 1e-6
mp.mp.dps = 160
for power in (10, 30, 100):
    n_flights = mp.mpf(10)**power
    log_n = mp.log(n_flights)
    k = 1 / mp.sqrt(n_flights * log_n)
    # variance of the centre as read at this k, and second moment cut at
    # length n, per flight; at finite n the ratio depends somewhat on k
    centre = -2 * mp.log(characteristic(k)) / k**2
    mean_square_cut = 2 * log_n
    ratio = float(centre / mean_square_cut)
    print(f"10^{power} flights: centre variance / mean square = {ratio:.4f}")
assert abs(ratio - 0.5) < 0.02              # approach is only as lnln n / ln n

# ---- antidot lattice in a GaAs two-dimensional electron gas ----
period, density, mobility, temperature = 1000e-9, 3e15, 100.0, 1.0
mass = 0.067 * const.m_e
k_fermi = np.sqrt(2 * np.pi * density)
v_fermi = const.hbar * k_fermi / mass
e_fermi = (const.hbar * k_fermi)**2 / (2 * mass)
wavelength = 2 * np.pi / k_fermi
tau = mobility * mass / const.e
tau_reduced = tau * v_fermi / period
unit_d = period * v_fermi * 1e4             # cm^2/s
to_mobility = const.e / e_fermi             # D in cm^2/s to cm^2/Vs

d_open = [damped_diffusion(lags, msd_open, f * tau_reduced) for f in (1, 3)]
d_closed = [damped_diffusion(lags, msd_closed, f * tau_reduced) for f in (1, 3)]
px, py, _, _ = simulate(corner_discs(R), 150, 8000, tau_reduced)
m_check = mean_square(px, py, (25, 75))[0]
d_direct = (m_check[1] - m_check[0]) / (4 * (75 - 25))

print(f"period {period * 1e9:.0f} nm, antidot radius {R * period * 1e9:.0f} nm, "
      f"density {density * 1e-4:.1e} cm^-2")
print(f"effective mass {mass / const.m_e:.3f} m_e, T = {temperature:.1f} K")
print(f"impurity mobility {mobility * 1e4:.1e} cm^2/Vs, "
      f"lifetime {tau * 1e12:.1f} ps")
print(f"Fermi velocity {v_fermi * 100:.3e} cm/s, "
      f"energy {e_fermi / const.e * 1e3:.2f} meV")
print(f"period crossing time a/v {period / v_fermi * 1e12:.2f} ps, "
      f"v tau/a = {tau_reduced:.2f}")
print(f"D without antidots: {tau_reduced / 2 * unit_d:.0f} cm^2/s")
for name, d in (("open", d_open), ("closed", d_closed)):
    print(f"D {name}: {d[0] * unit_d:.1f} cm^2/s; "
          f"impurity mobility x3: {d[1] * unit_d:.1f} cm^2/s")
    print(f"effective mobility {name}: {d[0] * unit_d * to_mobility:.3e} cm^2/Vs")
print(f"D open, direct impurity simulation: {d_direct * unit_d:.1f} cm^2/s")
print(f"asymptotic gain (K v/2) ln 3: {K / 2 * np.log(3) * unit_d:.1f} cm^2/s")
assert abs(d_direct / d_open[0] - 1) < 0.05  # sampling error 1 to 2 percent
assert d_open[1] - d_open[0] > 2 * abs(d_closed[1] - d_closed[0])

# ---- sizes of neglected effects ----
width = (1 - 2 * R) * period
path = v_fermi * tau
diffraction = 2 * width**2 / wavelength
small_angle = (1.5 * width**2 * path)**(1 / 3)
thermal = const.k * temperature
electron_path = v_fermi * const.hbar * e_fermi / thermal**2
stray_field = 50e-6
cyclotron = const.hbar * k_fermi / (const.e * stray_field)
print(f"corridor width {width * 1e9:.0f} nm, "
      f"Fermi wavelength {wavelength * 1e9:.1f} nm")
print(f"impurity mean free path {path * 1e9:.0f} nm")
print(f"flight limit if diffraction ends a flight: {diffraction * 1e9:.0f} nm")
print(f"flight limit if impurities scatter by small angles: "
      f"{small_angle * 1e9:.0f} nm")
print(f"electron-electron path, rough: {electron_path * 1e9:.1e} nm")
print(f"thermal smearing kT/E_F = {thermal / e_fermi:.4f}")
print(f"flight limit from bending in {stray_field * 1e6:.0f} uT: "
      f"{np.sqrt(8 * cyclotron * width) * 1e9:.1e} nm")
print("success")
```

Running it gives:

```
disc radius R/a = 0.36, corridor width w/a = 0.28
tail constant K/a = 0.08419
s/a = 25: s F(s)/a = 0.08785
s/a = 50: s F(s)/a = 0.08627
s/a = 100: s F(s)/a = 0.08459
R/a = 0.42: K/a = 0.03656, traced s F(s)/a = 0.03704
s^2 P(s)/a^2 at s/a = 100: 0.07151, K*mfp/a^2 = 0.06932
slope 0.001 rad: mean exit angle 0.0985 rad, law 0.0994 rad
mean inverse deflection 13.33 rad^-1, law 13.42 rad^-1
open: mean free path/a = 0.8239, formula 0.8234
closed (centre disc radius/a = 0.20): mean free path/a = 0.4173, formula 0.4171
longest flight/a: open 449, closed 1.86
v t/a = 1: M/(a v t) open 0.563, closed 0.384
v t/a = 5: M/(a v t) open 1.031, closed 0.453
v t/a = 14: M/(a v t) open 1.363, closed 0.464
v t/a = 55: M/(a v t) open 1.719, closed 0.468
v t/a = 141: M/(a v t) open 1.928, closed 0.465
law: slope 2K/a = 0.168 per unit ln t
open, plain slope: 0.252 +- 0.017
open, slope with t^(-1/2) correction: 0.208 +- 0.014
closed, plain slope: 0.0016
10^10 flights: centre variance / mean square = 0.6082
10^30 flights: centre variance / mean square = 0.5440
10^100 flights: centre variance / mean square = 0.5158
period 1000 nm, antidot radius 360 nm, density 3.0e+11 cm^-2
effective mass 0.067 m_e, T = 1.0 K
impurity mobility 1.0e+06 cm^2/Vs, lifetime 38.1 ps
Fermi velocity 2.372e+07 cm/s, energy 10.72 meV
period crossing time a/v 4.22 ps, v tau/a = 9.04
D without antidots: 10719 cm^2/s
D open: 796.7 cm^2/s; impurity mobility x3: 970.5 cm^2/s
effective mobility open: 7.432e+04 cm^2/Vs
D closed: 272.9 cm^2/s; impurity mobility x3: 276.1 cm^2/s
effective mobility closed: 2.546e+04 cm^2/Vs
D open, direct impurity simulation: 811.2 cm^2/s
asymptotic gain (K v/2) ln 3: 109.7 cm^2/s
corridor width 280 nm, Fermi wavelength 45.8 nm
impurity mean free path 9037 nm
flight limit if diffraction ends a flight: 3426 nm
flight limit if impurities scatter by small angles: 1020 nm
electron-electron path, rough: 2.3e+05 nm
thermal smearing kT/E_F = 0.0080
flight limit from bending in 50 uT: 6.4e+04 nm
success
```
